# Canting angle and weak moment of a two-sublattice antiferromagnet

Antisymmetric exchange tilts the two sublattices of an antiferromagnet towards each other, so that their moments no longer cancel. This tutorial derives the tilt angle and the resulting magnetization in a field, then evaluates both for a model oxide film.

## 1. Premises and conventions

1. The magnetic sites form two sublattices, 1 and 2, with equal numbers of sites. Each site carries a classical spin of length $S$ (in units of $\hbar$), and all spins of one sublattice are parallel. The temperature is zero, so the equilibrium state is the state of lowest energy.
2. Each site has $z$ neighbours, all on the other sublattice. Every bond, counted once, has the energy
$$e=J\,\mathbf S_1\cdot\mathbf S_2+\mathbf D\cdot(\mathbf S_1\times\mathbf S_2),\qquad J>0 .$$
The spin of sublattice 1 stands first in the cross product, and $\mathbf D$ is the same for all bonds.
3. The axis $\hat{\mathbf z}$ points along $\mathbf D$, so $\mathbf D=D\hat{\mathbf z}$ with $D>0$.
4. The moment of a site is $-g\mu_B\mathbf S_i$, where $g>0$. Its direction is the unit vector $\mathbf m_i=-\mathbf S_i/S$.
5. A uniform field $\mathbf H=H\hat{\mathbf y}$ with $H\ge 0$ acts inside the crystal, perpendicular to $\mathbf D$. Magnetic anisotropy and dipolar coupling are left out of the energy.

SI units are used. The number of magnetic sites per volume is $N$.

## 2. From bond energies to molecular fields

The saturated magnetization of one sublattice is
$$M_0=\tfrac12 N g\mu_B S .$$

There are $Nz/2$ bonds per volume. Both exchange terms contain two spins, so the minus sign in $\mathbf S_i=-S\mathbf m_i$ cancels. The energy density is therefore
$$u=\frac{NzS^2}{2}\left[J\,\mathbf m_1\cdot\mathbf m_2+D\,\hat{\mathbf z}\cdot(\mathbf m_1\times\mathbf m_2)\right]-\mu_0M_0H\,\hat{\mathbf y}\cdot(\mathbf m_1+\mathbf m_2).$$

Dividing the exchange prefactors by $\mu_0M_0$ defines two fields:
$$\mu_0H_E=\frac{zSJ}{g\mu_B},\qquad \mu_0H_D=\frac{zSD}{g\mu_B},\qquad \frac{H_D}{H_E}=\frac DJ .$$

With them,
$$\frac{u}{\mu_0M_0}=H_E\,\mathbf m_1\cdot\mathbf m_2+H_D\,\hat{\mathbf z}\cdot(\mathbf m_1\times\mathbf m_2)-H\,\hat{\mathbf y}\cdot(\mathbf m_1+\mathbf m_2).$$

To read off the field on sublattice 1, use $\hat{\mathbf z}\cdot(\mathbf m_1\times\mathbf m_2)=\mathbf m_1\cdot(\mathbf m_2\times\hat{\mathbf z})$. The part of $u$ that contains $\mathbf m_1$ is then $-\mu_0M_0\,\mathbf m_1\cdot\mathbf H_1$, with
$$\mathbf H_1=H\hat{\mathbf y}-H_E\mathbf m_2-H_D\,\mathbf m_2\times\hat{\mathbf z}.$$

For the uncanted state $\mathbf m_1=-\hat{\mathbf x}$, $\mathbf m_2=\hat{\mathbf x}$, the last term equals $+H_D\hat{\mathbf y}$. The same step for sublattice 2 gives the term $-H_D\,\hat{\mathbf z}\times\mathbf m_1=+H_D\hat{\mathbf y}$. In this state the antisymmetric exchange thus acts on both sublattices like an additional field $H_D$ along $\hat{\mathbf y}$.

## 3. The shape of the lowest-energy state

Write the angle between $\mathbf m_1$ and $\mathbf m_2$ as $\pi-2\phi$, with $0\le\phi\le\pi/2$. Then
$$\mathbf m_1\cdot\mathbf m_2=-\cos2\phi,\qquad |\mathbf m_1\times\mathbf m_2|=\sin2\phi,\qquad |\mathbf m_1+\mathbf m_2|=2\sin\phi .$$

The last relation follows from $|\mathbf m_1+\mathbf m_2|^2=2-2\cos2\phi=4\sin^2\phi$.

A component of a vector is never less than minus its length, and never more than its length. Hence, for a given $\phi$,
$$\frac{u}{\mu_0M_0}\ \ge\ f(\phi)=-H_E\cos2\phi-H_D\sin2\phi-2H\sin\phi .$$

The state
$$\mathbf m_1=(-\cos\phi,\ \sin\phi,\ 0),\qquad \mathbf m_2=(\cos\phi,\ \sin\phi,\ 0)$$
reaches this bound, because its cross product is $-\sin2\phi\,\hat{\mathbf z}$ and its sum is $2\sin\phi\,\hat{\mathbf y}$. Both moments are normal to $\mathbf D$, and each is canted by $\phi$ from the $x$ axis towards the field. It remains to minimize $f$ over one angle.

## 4. The equilibrium angle

The derivative is
$$f'(\phi)=2\left(H_E\sin2\phi-H_D\cos2\phi-H\cos\phi\right).$$

At the ends of the interval, $f'(0)=-2(H_D+H)<0$ and $f'(\pi/2)=2H_D>0$. The minimum therefore lies inside the interval, where
$$H_E\sin2\phi=H_D\cos2\phi+H\cos\phi. \tag{1}$$

Inside the interval $\cos\phi>0$, so (1) can be divided by $2H_E\cos\phi$:
$$\sin\phi=\frac{H+H_D\,c(\phi)}{2H_E},\qquad c(\phi)=\frac{\cos2\phi}{\cos\phi}=2\cos\phi-\frac1{\cos\phi}. \tag{2}$$

The left side of (2) increases with $\phi$. The right side decreases, since $c'(\phi)=-2\sin\phi-\sin\phi/\cos^2\phi<0$. Equation (2) thus has one solution, and this solution is the minimum.

**Zero field.** For $H=0$, equation (1) becomes
$$\boxed{\tan2\phi=\frac{H_D}{H_E}=\frac DJ}$$

Because $0<2\phi<\pi$ and the tangent is positive, $2\phi$ lies in the first quadrant and $\phi=\tfrac12\arctan(D/J)$. At $H=0$ a common rotation of both moments about $\mathbf D$ leaves the energy unchanged. A field $H>0$ removes this freedom by turning the net moment along $\hat{\mathbf y}$.

## 5. Small canting and the magnetization curve

For small angles,
$$c(\phi)=1-\tfrac32\phi^2+O(\phi^4).$$

Keeping the leading term, $c=1$, turns (2) into
$$\boxed{\sin\phi=\frac{H_D+H}{2H_E}}$$

Since $c(\phi)\le1$, the true $\sin\phi$ does not exceed this value. The condition for small canting is therefore met when $H+H_D\ll2H_E$.

The magnetization along the field is the sum of the two sublattice contributions, $M=2M_0\sin\phi$. Inserting the small-angle result gives
$$\boxed{M(H)=\chi_\perp\,(H+H_D),\qquad \chi_\perp=\frac{M_0}{H_E}}$$

The curve is a straight line with slope $\chi_\perp$. Its intercept $M(0)=\chi_\perp H_D=M_0D/J$ is the weak moment per volume. With $D=0$ the intercept vanishes and the slope is unchanged.

## 6. Illustration: a model YFeO₃ film

Consider a model film with the formula unit YFeO₃, in which the Fe sites are taken as the magnetic sites. All material parameters below are assumed, so the results describe the model.

| Assumed parameter | Value |
|---|---|
| spin $S$ | 2.5 |
| $g$ factor | 2 |
| neighbours $z$ | 6 |
| exchange $J$ | 5 meV |
| antisymmetric exchange $D$ | 0.1 meV |
| site density $N$ | 1.8 × 10²² cm⁻³ |

The film is 20 nm thick and laterally infinite, and $\mathbf D$ is taken along its normal. The magnetization then lies in the film plane and creates no poles on the faces, so the internal field equals the applied one. The applied field is $\mu_0H=$ 2 T, in the plane.

**Step 1: molecular fields.** The definitions of Section 2 give $\mu_0H_E=$ 648 T and $\mu_0H_D=$ 13.0 T.

**Step 2: zero-field angle.** From $\tan2\phi=D/J$, each sublattice is canted by $\phi=$ 0.573°.

**Step 3: susceptibility.** The sublattice magnetization is $M_0=$ 4.17 × 10⁵ A/m, so $\chi_\perp=M_0/H_E=$ 8.09 × 10⁻⁴.

**Step 4: magnetization.** The straight line gives:

| $\mu_0H$ (T) | $M$ (A/m) | Moment per Fe site ($\mu_B$) | Moment per film area ($\mu_B$/nm²) |
|---|---|---|---|
| 0 | 8350 | 0.0500 | 18.0 |
| 2 | 9630 | 0.0577 | 20.8 |

**Step 5: check of the small-angle step.** Solving (1) numerically at the applied field gives $\phi=$ 0.661°. The straight-line magnetization exceeds $2M_0\sin\phi$ at this angle by a relative amount of 1.7 × 10⁻⁴.

The model film thus has a weak moment of 8350 A/m at zero field, which rises to 9630 A/m in the applied field.